# Two-Carrier Hall Coefficient from Low to High Magnetic Field: a program that tests the result

```python
"""Hall coefficient of coexisting holes and electrons.

Result under test, with B along z, current along x and no net y current:
  R_H = [p mh^2 - n me^2 + (p-n) mh^2 me^2 B^2]
        / (e [(p mh + n me)^2 + (p-n)^2 mh^2 me^2 B^2])
p, n: hole and electron densities; mh, me: their mobilities; e > 0.
R_H = E_y / (j_x B). For p != n it tends to 1/(e(p-n)) at high field.
Internal quantities are in SI units, except masses, which are in units of m_e.
The example is illuminated diamond at 100 K with rough typical values.
"""
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0
from scipy.integrate import solve_bvp, trapezoid
from scipy.optimize import brentq


def hall_formula(p, n, mh, me, B):
    top = p*mh**2 - n*me**2 + (p-n)*(mh*me*B)**2
    return top / (e*((p*mh + n*me)**2 + ((p-n)*mh*me*B)**2))


def resistivity_formula(p, n, mh, me, B):
    top = p*mh + n*me + mh*me*(p*me + n*mh)*B**2
    return top / (e*((p*mh + n*me)**2 + ((p-n)*mh*me*B)**2))


def force_balance(p, n, mh, me, B, j=1.0):
    """Solve for hole velocity, electron velocity and electric field."""
    total = p + n
    matrix = np.array([
        [1, -mh*B, 0, 0, -mh, 0],
        [mh*B, 1, 0, 0, 0, -mh],
        [0, 0, 1, me*B, me, 0],
        [0, 0, -me*B, 1, 0, me],
        [p/total, 0, -n/total, 0, 0, 0],
        [0, p/total, 0, -n/total, 0, 0]], dtype=float)
    return np.linalg.solve(matrix, [0, 0, 0, 0, j/(e*total), 0])


def hall_direct(p, n, mh, me, B):
    return force_balance(p, n, mh, me, B)[5] / B


# General comparison, for either sign of the net density
rng = np.random.default_rng(4)
for _ in range(300):
    p_t, n_t = 10**rng.uniform(17, 19, 2)
    mh_t, me_t = 10**rng.uniform(-1, 0.5, 2)
    B_t = 10**rng.uniform(-2, 1.3)
    field = force_balance(p_t, n_t, mh_t, me_t, B_t)[4:]
    scale = np.hypot(*field)
    assert abs(field[1] - B_t*hall_formula(p_t, n_t, mh_t, me_t, B_t)) < 1e-9*scale
    assert abs(field[0] - resistivity_formula(p_t, n_t, mh_t, me_t, B_t)) < 1e-9*scale

# Example parameters
T = 100.0
p, n = 1.5e18, 1.0e18
mh, me = 1.0, 1.6
B_top = 10.0
current = 0.1
width = 5e-3
lifetime = 1e-7
m_long, m_trans, m_hole = 1.6, 0.3, 0.8
exciton_binding = 0.080*e
permittivity = 5.7*epsilon_0
VT = k*T/e
carriers = (p, n, mh, me)

R_low = (p*mh**2 - n*me**2)/(e*(p*mh + n*me)**2)
R_high = 1/(e*(p-n))
B_cross = (p*mh + n*me)/(abs(p-n)*mh*me)
B_zero = B_cross*np.sqrt(-R_low/R_high)

assert abs(hall_direct(*carriers, 1e-4)/R_low - 1) < 1e-5
assert abs(hall_direct(*carriers, 1e4)/R_high - 1) < 1e-5
assert abs(hall_direct(*carriers, B_cross)/((R_low+R_high)/2) - 1) < 1e-9
zero_direct = brentq(lambda B: hall_direct(*carriers, B), 0.01, 20)
assert abs(zero_direct/B_zero - 1) < 1e-8
scan = [hall_direct(*carriers, B) for B in np.geomspace(0.01, 100, 80)]
assert np.all(np.diff(scan) > 0)

# At high field both species share the drift E x B / B^2
B_far = 1e4
state = force_balance(*carriers, B_far)
drift = np.array([state[5], -state[4]])/B_far
for velocity in (state[0:2], state[2:4]):
    assert np.linalg.norm(velocity-drift) < 1e-3*np.linalg.norm(drift)

# Equal densities: constant Hall coefficient, unsaturated resistivity
R_equal = (mh-me)/(e*n*(mh+me))
for B in (0.01, 1.0, 100.0):
    assert abs(hall_direct(n, n, mh, me, B)/R_equal - 1) < 1e-8
rho_pair = [force_balance(n, n, mh, me, B)[4] for B in (100.0, 200.0)]
assert abs(rho_pair[1]/rho_pair[0] - 4) < 0.01

# Acoustic-phonon scattering: mobility varies as energy^(-1/2)
root_energy = np.linspace(0, 8, 8001)[1:]
weight = root_energy**4*np.exp(-root_energy**2)
weight /= trapezoid(weight, root_energy)


def hall_acoustic(B):
    admittance = 0
    for density, mobility, sign in ((p, mh, 1), (n, me, -1)):
        shape = 1/root_energy
        local = mobility*shape/trapezoid(weight*shape, root_energy)
        response = local/(1 + 1j*sign*local*B)
        admittance += e*density*trapezoid(weight*response, root_energy)
    return (1/admittance).imag/B


acoustic_factor = hall_acoustic(1e-3)/R_low
assert abs(acoustic_factor - 3*np.pi/8) < 1e-3
assert abs(hall_acoustic(1e3)/R_high - 1) < 1e-3
acoustic_zero = brentq(hall_acoustic, 0.05, 10)


# Ellipsoidal electron valleys along the three cubic axes
def hall_valleys(B, ml, mt):
    cross = np.array([[0, B, 0], [-B, 0, 0], [0, 0, 0]])
    unit = np.eye(3)
    sigma = e*p*np.linalg.solve(unit - mh*cross, mh*unit)
    norm = 3*me/(1/ml + 2/mt)
    for axis in range(3):
        masses = np.full(3, mt)
        masses[axis] = ml
        mobility = np.diag(norm/masses)
        sigma += e*n/3*np.linalg.solve(unit + mobility@cross, mobility)
    return np.linalg.inv(sigma)[1, 0]/B


assert abs(hall_valleys(2.0, 1, 1)/hall_formula(*carriers, 2.0) - 1) < 1e-9
assert abs(hall_valleys(1e4, m_long, m_trans)/R_high - 1) < 1e-4
valley_factor = hall_valleys(1e-3, m_long, m_trans)/R_low
valley_zero = brentq(lambda B: hall_valleys(B, m_long, m_trans), 0.05, 10)


# Finite bar: quasi-neutral transverse drift, diffusion, recombination.
# Edges have no surface recombination; E_x is uniform across the bar.
# R_H here uses the mean electrostatic field. A voltage contact reads a
# quasi-Fermi level instead, which can give a very different value.
# Neutrality is only rough in the 10 um bar: the Debye length is about 1 um.
def finite_bar(bar_width, tau, B):
    bulk = force_balance(*carriers, B, current)
    flux0, Ex = p*bulk[1], bulk[4]
    mh_t = mh/(1 + (mh*B)**2)
    me_t = me/(1 + (me*B)**2)
    diffusion = VT*mh_t*me_t*(p+n)/(n*me_t + p*mh_t)
    length = np.sqrt(diffusion*tau)

    def local(y):
        excess = n*y[0]
        holes, electrons, flux = p+excess, n+excess, flux0*y[1]
        Ey = flux*(1/mh_t - 1/me_t) + (holes*mh - electrons*me)*B*Ex
        Ey = Ey/(holes+electrons)
        pressure = holes*(Ey - mh*B*Ex) - flux/mh_t
        jx = mh_t*(holes*(Ex + mh*B*Ey) - pressure*mh*B)
        jx = jx + me_t*(electrons*(Ex - me*B*Ey) - pressure*me*B)
        return Ey, pressure/VT, e*jx

    def slopes(t, y):
        return np.vstack([bar_width*local(y)[1]/n,
                          -bar_width*n*y[0]/(tau*flux0)])

    edge = np.concatenate([[0], np.geomspace(1e-5, 0.5, 300)])
    mesh = np.concatenate([edge-0.5, (0.5-edge[:-1])[::-1]])
    arg, end = mesh*bar_width/length, bar_width/(2*length)
    # Exponentials are scaled so that wide bars do not overflow
    plus, minus = np.exp(arg-end), np.exp(-arg-end)
    bottom = 1 + np.exp(-2*end)
    guess = np.vstack([flux0*tau/(length*n)*(plus-minus)/bottom,
                       1 - (plus+minus)/bottom])
    sol = solve_bvp(slopes, lambda a, b: np.array([a[1], b[1]]),
                    mesh, guess, tol=1e-5, max_nodes=20000)
    assert sol.success, sol.message
    y = sol.sol(mesh)
    Ey, _, jx = local(y)
    hall = trapezoid(Ey, mesh)/(B*trapezoid(jx, mesh))
    return hall, np.max(np.abs(y[0])), length


bar_fields = (0.1, 3.0, B_top)
bar_results = [finite_bar(width, lifetime, B) for B in bar_fields]
bar_errors = [r[0]/hall_formula(*carriers, B) - 1
              for r, B in zip(bar_results, bar_fields)]
assert max(abs(x) for x in bar_errors) < 0.12
double = finite_bar(2*width, lifetime, B_top)[0]
double_error = double/hall_formula(*carriers, B_top) - 1
assert abs(double_error/bar_errors[-1] - 0.5) < 0.05
narrow_hall = finite_bar(1e-5, 1e-3, 0.1)[0]
blocked_hall = (p*mh - n*me)/(e*(p+n)*(p*mh + n*me))
assert abs(narrow_hall/blocked_hall - 1) < 0.01

# Sizes of other neglected effects
m_dos = (m_long*m_trans**2)**(1/3)
m_reduced = m_dos*m_hole/(m_dos+m_hole)
state_density = (m_e*k*T/(2*np.pi*hbar**2))**1.5
mass_action = state_density*m_reduced**1.5*np.exp(-exciton_binding/(k*T))
exciton_ratio = p/mass_action
degeneracy = max(n/(12*state_density*m_dos**1.5),
                 p/(2*state_density*m_hole**1.5))
landau_ratio = hbar*e*B_top/(m_trans*m_e*k*T)
charges = p + (p-n)
coulomb_arg = 12*np.pi*permittivity*k*T/(e**2*charges**(1/3))
coulomb_mobility = 64*np.sqrt(np.pi)*permittivity**2*(2*k*T)**1.5
coulomb_mobility /= charges*e**3*np.sqrt(m_trans*m_e)*np.log(1+coulomb_arg**2)
warm = (300/T)**-1.5
B_cross_warm = (p*mh + n*me)*warm/(abs(p-n)*mh*me*warm**2)
assert exciton_ratio < 0.1 and degeneracy < 1e-3
assert landau_ratio < 1 and coulomb_mobility > 100*me

print(f"Temperature: {T:.0f} K")
print(f"Hole density p: {p*1e-6:.2e} cm^-3")
print(f"Electron density n: {n*1e-6:.2e} cm^-3")
print(f"Net density p-n: {(p-n)*1e-6:.2e} cm^-3")
print(f"Hole mobility: {mh*1e4:.0f} cm^2/Vs")
print(f"Electron mobility: {me*1e4:.0f} cm^2/Vs")
print(f"p*mh: {p*mh*1e-2:.3e} 1/(cm V s)")
print(f"n*me: {n*me*1e-2:.3e} 1/(cm V s)")
print(f"p*mh^2: {p*mh**2*1e2:.3e} cm/(V s)^2")
print(f"n*me^2: {n*me**2*1e2:.3e} cm/(V s)^2")
print(f"Low-field R_H: {R_low*1e6:.4e} cm^3/C")
print(f"High-field R_H: {R_high*1e6:.4e} cm^3/C")
print(f"High-field R_H: {R_high:.3f} m^3/C")
print(f"Low-field apparent density 1/(e|R_H|): {1e-6/(e*abs(R_low)):.3e} cm^-3")
print(f"Crossover field B*: {B_cross:.3f} T")
print(f"Sign-reversal field B0: {B_zero:.3f} T")
for B in (0.1, 0.5, 1.0, 2.0, 4.0, 10.0):
    print(f"R_H at {B:.1f} T: {hall_formula(*carriers, B)*1e6:.3e} cm^3/C")
print(f"R_H(10 T)/high-field R_H: {hall_formula(*carriers, B_top)/R_high:.3f}")
rho0 = resistivity_formula(*carriers, 0)
rho10 = resistivity_formula(*carriers, B_top)
print(f"Resistivity at 0 T: {rho0*100:.1f} ohm cm")
print(f"Resistivity at 10 T: {rho10*100:.1f} ohm cm")
print(f"R_H if p=n=1e12 cm^-3, any field: {R_equal*1e6:.3e} cm^3/C")
print(f"Acoustic scattering, low-field R_H factor: {acoustic_factor:.3f}")
print(f"Acoustic scattering, reversal field: {acoustic_zero:.3f} T")
print(f"Valley masses, long/trans: {m_long:.1f}/{m_trans:.1f} m_e")
print(f"Valley anisotropy, low-field R_H factor: {valley_factor:.3f}")
print(f"Valley anisotropy, reversal field: {valley_zero:.3f} T")
print(f"Bar width: {width*1e3:.1f} mm; lifetime: {lifetime*1e6:.1f} us")
print(f"Current density: {current*100:.1f} uA/cm^2")
for B, result, error in zip(bar_fields, bar_results, bar_errors):
    print(f"Diffusion length at {B:.1f} T: {result[2]*1e6:.1f} um")
    print(f"Finite-bar change of R_H at {B:.1f} T: {100*error:.2f} %")
print(f"Largest edge density change/n at 10 T: {100*bar_results[-1][1]:.2f} %")
print(f"10 um bar, 1 ms lifetime, R_H at 0.1 T: {narrow_hall*1e6:.3e} cm^3/C")
print(f"Hole mass: {m_hole:.1f} m_e; exciton binding: {exciton_binding/e*1e3:.0f} meV")
print(f"Exciton/free-electron density ratio: {exciton_ratio:.3f}")
print(f"Landau spacing/kT at 10 T (trans. mass): {landau_ratio:.2f}")
print(f"Largest density/band state density: {degeneracy:.1e}")
print(f"Coulomb-limited mobility estimate: {coulomb_mobility*1e4:.1e} cm^2/Vs")
print(f"Crossover field at 300 K, same densities: {B_cross_warm:.1f} T")
print("all assertions hold")
```

Output:

```
Temperature: 100 K
Hole density p: 1.50e+12 cm^-3
Electron density n: 1.00e+12 cm^-3
Net density p-n: 5.00e+11 cm^-3
Hole mobility: 10000 cm^2/Vs
Electron mobility: 16000 cm^2/Vs
p*mh: 1.500e+16 1/(cm V s)
n*me: 1.600e+16 1/(cm V s)
p*mh^2: 1.500e+20 cm/(V s)^2
n*me^2: 2.560e+20 cm/(V s)^2
Low-field R_H: -6.8845e+05 cm^3/C
High-field R_H: 1.2483e+07 cm^3/C
High-field R_H: 12.483 m^3/C
Low-field apparent density 1/(e|R_H|): 9.066e+12 cm^-3
Crossover field B*: 3.875 T
Sign-reversal field B0: 0.910 T
R_H at 0.1 T: -6.797e+05 cm^3/C
R_H at 0.5 T: -4.727e+05 cm^3/C
R_H at 1.0 T: 1.340e+05 cm^3/C
R_H at 2.0 T: 2.082e+06 cm^3/C
R_H at 4.0 T: 6.106e+06 cm^3/C
R_H at 10.0 T: 1.076e+07 cm^3/C
R_H(10 T)/high-field R_H: 0.862
Resistivity at 0 T: 201.3 ohm cm
Resistivity at 10 T: 4638.9 ohm cm
R_H if p=n=1e12 cm^-3, any field: -1.440e+06 cm^3/C
Acoustic scattering, low-field R_H factor: 1.178
Acoustic scattering, reversal field: 0.897 T
Valley masses, long/trans: 1.6/0.3 m_e
Valley anisotropy, low-field R_H factor: 0.667
Valley anisotropy, reversal field: 0.520 T
Bar width: 5.0 mm; lifetime: 0.1 us
Current density: 10.0 uA/cm^2
Diffusion length at 0.1 T: 33.1 um
Finite-bar change of R_H at 0.1 T: -1.19 %
Diffusion length at 3.0 T: 8.1 um
Finite-bar change of R_H at 3.0 T: -3.38 %
Diffusion length at 10.0 T: 2.5 um
Finite-bar change of R_H at 10.0 T: -2.28 %
Largest edge density change/n at 10 T: 2.13 %
10 um bar, 1 ms lifetime, R_H at 0.1 T: -8.054e+04 cm^3/C
Hole mass: 0.8 m_e; exciton binding: 80 meV
Exciton/free-electron density ratio: 0.038
Landau spacing/kT at 10 T (trans. mass): 0.45
Largest density/band state density: 4.3e-07
Coulomb-limited mobility estimate: 1.1e+07 cm^2/Vs
Crossover field at 300 K, same densities: 20.1 T
all assertions hold
```
